# Neutral-donor concentration from an integrated infrared absorption line: verification in Python

```python
"""
Result under test (Gaussian units):
    A = integral alpha d(nu) = pi e^2 N f / (n m c^2)
    N = n m c^2 A / (pi e^2 f)
alpha: intensity absorption coefficient (1/cm); nu: wavenumber (1/cm);
N: density of donors in the initial state (1/cm^3); n: host index;
f = 2 m omega0 |x|^2 / hbar, with m the free-electron mass.
The program also tests the mass convention and sizes neglected effects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Constants in Gaussian units
c = sc.c * 100.0
m = sc.m_e * 1000.0
e = sc.e * sc.c * 10.0
k_meV = sc.k / sc.e * 1000.0
meV_per_wavenumber = sc.h * sc.c * 100.0 / sc.e * 1000.0

# Given data
area = 10.0
index = 3.42
strength = 1.0


def density_from_area(A, n, f):
    return n * m * c**2 * A / (np.pi * e**2 * f)


N = density_from_area(area, index, strength)
r_e = e**2 / (m * c**2)
r_e_reference = sc.physical_constants["classical electron radius"][0] * 100
assert abs(r_e / r_e_reference - 1) < 1e-7

# Rough model parameters in the regime of shallow donors in germanium
line_meV, binding_meV, splitting_meV = 10.0, 13.0, 3.0
mt, ml, valleys = 0.08, 1.6, 4
index_ge = 4.0
line_nu = line_meV / meV_per_wavenumber


# Test 1: area from the complex dielectric function, for two widths
def dielectric_area(width):
    nodes, weights = np.polynomial.legendre.leggauss(800)
    low, high = np.arctan(-2 * line_nu / width), np.pi / 2
    theta = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    nu = line_nu + 0.5 * width * np.tan(theta)
    jacobian = 0.5 * width / np.cos(theta)**2
    omega = 2 * np.pi * c * nu
    omega0 = 2 * np.pi * c * line_nu
    gamma = 2 * np.pi * c * width
    eps = index**2 + (4 * np.pi * N * e**2 * strength / m) / (
        omega0**2 - omega**2 - 1j * gamma * omega)
    alpha = 2 * omega / c * np.sqrt(eps).imag
    return 0.5 * (high - low) * np.sum(weights * alpha * jacobian)


area_narrow = dielectric_area(1.0)
area_broad = dielectric_area(4.0)
assert abs(area_narrow / area - 1) < 1e-4
assert abs(area_broad / area - 1) < 1e-4


# Test 2: absorbed energy of a weak pulse, units hbar = m = e = 1
def pulse_area_ratio():
    w0, x12, light, dens = 1.0, 0.7, 137.0, 1e-6
    tau, carrier, amplitude = 5.0, 1.1, 1e-3

    def field(t):
        return amplitude * np.exp(-t**2 / (2 * tau**2)) * np.cos(carrier * t)

    def schroedinger(t, psi):
        coupling = x12 * field(t)
        return [-1j * coupling * psi[1],
                -1j * (w0 * psi[1] + coupling * psi[0])]

    end = 9 * tau
    sol = solve_ivp(schroedinger, (-end, end), [1 + 0j, 0j],
                    method="DOP853", rtol=1e-9, atol=1e-12)
    probability = abs(sol.y[1, -1])**2
    t = np.linspace(-end, end, 20001)
    transform = np.sum(field(t) * np.exp(1j * w0 * t)) * (t[1] - t[0])
    # fluence per unit angular frequency, positive frequencies only
    fluence = light * index / (4 * np.pi**2) * abs(transform)**2
    measured = dens * w0 * probability / fluence
    f = 2 * w0 * x12**2
    return measured / (2 * np.pi**2 * dens * f / (index * light))


pulse_ratio = pulse_area_ratio()
assert abs(pulse_ratio - 1) < 1e-3

# Test 3: average of the inverse mass tensors of four <111> valleys
inverse_mass = np.zeros((3, 3))
for axis in ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]):
    u = np.array(axis) / np.sqrt(3)
    along = np.outer(u, u)
    inverse_mass += ((np.eye(3) - along) / mt + along / ml) / valleys
sum_rule = (2 / mt + 1 / ml) / 3
assert np.allclose(inverse_mass, sum_rule * np.eye(3), atol=1e-12)
optical_mass = 1 / sum_rule

# Test 4: isotropic donor on a radial grid, atomic units
eps_host = index**2
radius = eps_host / optical_mass
points = 1500
step = 30 * radius / points
r = step * np.arange(1, points + 1)
kinetic = 1 / (2 * optical_mass * step**2)
off = -kinetic * np.ones(points - 1)
diag_s = 2 * kinetic - 1 / (eps_host * r)
diag_p = diag_s + 1 / (optical_mass * r**2)
Es, us = eigh_tridiagonal(diag_s, off, select="i", select_range=(0, 0))
Ep, up = eigh_tridiagonal(diag_p, off)
radial = up.T @ (r * us[:, 0])
f_free = 2 * (Ep - Es[0]) * radial**2 / 3
f_star_2p = 2**13 / 3**9
assert abs(f_free[0] * optical_mass / f_star_2p - 1) < 3e-3
assert abs(f_free.sum() * optical_mass - 1) < 3e-3
radius_nm = radius * sc.physical_constants["Bohr radius"][0] * 1e9
spacing_nm = N**(-1 / 3) * 1e7

# Test 5: Lorentz factor from a small added polarizability
lorentz = ((eps_host + 2) / 3)**2
host = (eps_host - 1) / (eps_host + 2)
delta = 1e-7
eps_new = (1 + 2 * (host + delta)) / (1 - host - delta)
assert abs((eps_new - eps_host) / (3 * delta) / lorentz - 1) < 1e-4

# Thermal populations, uncompensated, total donor density set to N
dos_mass = (mt**2 * ml)**(1 / 3) * sc.m_e
N_si = N * 1e6


def thermal(T):
    kT = k_meV * T
    upper = 3 * np.exp(-splitting_meV / kT)
    band = 2 * valleys * (dos_mass * sc.k * T /
                          (2 * np.pi * sc.hbar**2))**1.5
    K = band * np.exp(-binding_meV / kT) / (2 * (1 + upper))
    free = 2 * K * N_si / (K + np.sqrt(K**2 + 4 * K * N_si))
    return upper, free / N_si, np.exp(-line_meV / kT)


# Test 6: ionization from the Fermi level and a Fermi-Dirac integral
def neutrality(y, T):
    kT = k_meV * T
    prefactor = valleys * (2 * dos_mass * sc.k * T / sc.hbar**2)**1.5
    prefactor /= 2 * np.pi**2
    # x = s^2 removes the square-root end point
    integral = quad(lambda s: 2 * s**2 / (np.exp(s**2 - y) + 1), 0, 8,
                    epsabs=0, epsrel=1e-9)[0]
    weight = 2 * np.exp(y + binding_meV / kT)
    weight *= 1 + 3 * np.exp(-splitting_meV / kT)
    return prefactor * integral / N_si, 1 / (1 + weight)


def imbalance(y):
    electrons, ionized = neutrality(y, 10.0)
    return np.log(electrons / ionized)


level = brentq(imbalance, -30, -1)
up5, ion5, stim5 = thermal(5.0)
up10, ion10, stim10 = thermal(10.0)
assert abs(neutrality(level, 10.0)[1] / ion10 - 1) < 1e-3

# Slab: Gaussian line and instrument, incoherent internal reflections
line_width, instrument_width, thickness = 1.0, 2.0, 0.2
dx = 0.01
x = dx * np.arange(-2000, 2001)


def gaussian(width):
    shape = np.exp(-4 * np.log(2) * x**2 / width**2)
    return shape / (shape.sum() * dx)


alpha_line = area * gaussian(line_width)
reflect = ((index - 1) / (index + 1))**2


def apparent_area(d, smooth, echoes):
    T = np.exp(-alpha_line * d)
    if echoes:
        T = T * (1 - reflect**2) / (1 - reflect**2 * T**2)
    loss = 1 - T
    if smooth:
        loss = np.convolve(loss, gaussian(instrument_width), "same") * dx
    return np.sum(-np.log1p(-loss)) * dx / d


# Test 7: thin-slab limits
echo_factor = (1 + reflect**2) / (1 - reflect**2)
assert abs(apparent_area(1e-4, True, False) / area - 1) < 1e-3
assert abs(apparent_area(1e-4, False, True) / area / echo_factor - 1) < 1e-3
area_smooth = apparent_area(thickness, True, False)
area_echo = apparent_area(thickness, False, True)
area_both = apparent_area(thickness, True, True)
assert area_smooth < area < area_echo

print("GIVEN AND RESULT")
print(f"integrated absorption = {area:.1f} cm^-2")
print(f"same area on energy axis = {area*meV_per_wavenumber:.4f} meV/cm")
print(f"refractive index = {index:.2f}")
print(f"free-mass oscillator strength = {strength:.1f}")
print(f"e^2/(m c^2) = {r_e:.5e} cm")
print(f"area per unit donor density = {area/N:.4e} cm")
print(f"neutral-donor density N = {N:.4e} cm^-3")
print(f"N in SI = {N_si:.4e} m^-3")
print("CHECKS OF THE AREA LAW")
print(f"dielectric area, width 1 cm^-1 = {area_narrow:.5f} cm^-2")
print(f"dielectric area, width 4 cm^-1 = {area_broad:.5f} cm^-2")
print(f"pulse area / formula = {pulse_ratio:.5f}")
print("CONVENTIONS")
print(f"m_t/m = {mt:.2f}, m_l/m = {ml:.1f}, valleys = {valleys}")
print(f"optical mass m*/m = {optical_mass:.4f}")
print(f"sum of free-mass strengths m/m* = {sum_rule:.3f}")
print(f"grid sum of free-mass strengths = {f_free.sum():.3f}")
print(f"hydrogenic 1s-2p: f* = {f_star_2p:.4f}")
print(f"hydrogenic 1s-2p: grid free-mass f = {f_free[0]:.3f}")
print(f"N if f*=1 was meant = {N*optical_mass:.3e} cm^-3")
print(f"Lorentz factor = {lorentz:.2f}")
print(f"N if Lorentz factor added = {N/lorentz:.3e} cm^-3")
N_ge = density_from_area(area, index_ge, strength)
print(f"N for rough Ge index {index_ge:.1f} = {N_ge:.3e} cm^-3")
print("DILUTION")
print(f"hydrogenic orbit radius (Ge mass, given index) = {radius_nm:.2f} nm")
print(f"donor spacing N^(-1/3) = {spacing_nm:.0f} nm")
print("TEMPERATURE")
print(f"line = {line_meV:.1f} meV = {line_nu:.2f} cm^-1")
print(f"binding = {binding_meV:.1f} meV, 1s splitting = "
      f"{splitting_meV:.1f} meV")
for T, a, b, s in ((5, up5, ion5, stim5), (10, up10, ion10, stim10)):
    print(f"{T} K: upper-1s/ground population = {a:.3e}")
    print(f"{T} K: ionized fraction = {b:.3e}")
    print(f"{T} K: stimulated emission / absorption = {s:.2e}")
print("SLAB MEASUREMENT")
print(f"thickness = {thickness*10:.1f} mm")
print(f"line width = {line_width:.1f} cm^-1, instrument width = "
      f"{instrument_width:.1f} cm^-1")
print(f"peak alpha = {alpha_line.max():.3f} cm^-1")
print(f"peak alpha times thickness = {alpha_line.max()*thickness:.3f}")
print(f"surface reflectance = {reflect:.4f}")
print(f"thin-slab echo factor = {echo_factor:.4f}")
print(f"apparent area, resolution only = {area_smooth:.3f} cm^-2")
print(f"apparent area, echoes only = {area_echo:.3f} cm^-2")
print(f"apparent area, both = {area_both:.3f} cm^-2")
N_both = density_from_area(area_both, index, strength)
print(f"N inferred from last area = {N_both:.3e} cm^-3")
print("no test failed")
```

Running it gives:

```
GIVEN AND RESULT
integrated absorption = 10.0 cm^-2
same area on energy axis = 1.2398 meV/cm
refractive index = 3.42
free-mass oscillator strength = 1.0
e^2/(m c^2) = 2.81794e-13 cm
area per unit donor density = 2.5885e-13 cm
neutral-donor density N = 3.8632e+13 cm^-3
N in SI = 3.8632e+19 m^-3
CHECKS OF THE AREA LAW
dielectric area, width 1 cm^-1 = 10.00000 cm^-2
dielectric area, width 4 cm^-1 = 10.00000 cm^-2
pulse area / formula = 0.99999
CONVENTIONS
m_t/m = 0.08, m_l/m = 1.6, valleys = 4
optical mass m*/m = 0.1171
sum of free-mass strengths m/m* = 8.542
grid sum of free-mass strengths = 8.541
hydrogenic 1s-2p: f* = 0.4162
hydrogenic 1s-2p: grid free-mass f = 3.555
N if f*=1 was meant = 4.523e+12 cm^-3
Lorentz factor = 20.84
N if Lorentz factor added = 1.853e+12 cm^-3
N for rough Ge index 4.0 = 4.518e+13 cm^-3
DILUTION
hydrogenic orbit radius (Ge mass, given index) = 5.29 nm
donor spacing N^(-1/3) = 296 nm
TEMPERATURE
line = 10.0 meV = 80.66 cm^-1
binding = 13.0 meV, 1s splitting = 3.0 meV
5 K: upper-1s/ground population = 2.840e-03
5 K: ionized fraction = 4.715e-06
5 K: stimulated emission / absorption = 8.33e-11
10 K: upper-1s/ground population = 9.230e-02
10 K: ionized fraction = 1.424e-02
10 K: stimulated emission / absorption = 9.12e-06
SLAB MEASUREMENT
thickness = 2.0 mm
line width = 1.0 cm^-1, instrument width = 2.0 cm^-1
peak alpha = 9.394 cm^-1
peak alpha times thickness = 1.879
surface reflectance = 0.2998
thin-slab echo factor = 1.1975
apparent area, resolution only = 7.025 cm^-2
apparent area, echoes only = 10.738 cm^-2
apparent area, both = 7.452 cm^-2
N inferred from last area = 2.879e+13 cm^-3
no test failed
```
